OVERLAYER QUANTUM-WELL LEVELS AND THICKNESS PERIODS
Cu on fcc Co(100)

0. Statement and conventions

Film: N identical Cu layers, spacing d, thickness Nd. Face C is the Co interface, face B the vacuum surface. The z axis runs from C (z = 0) to B (z = Nd).

Fixed throughout: the in-plane wave vector, set to zero, and the spin.

Film band: one pair of Bloch waves ψ₊, ψ₋ at energy E, with
  ψ±(z + d) = exp(±ikd) ψ±(z), 0 < k < k_BZ, k_BZ = π/d.
The band rises, dk/dE > 0, so ψ₊ carries current towards B.

Phases: φ_C(E) and φ_B(E) are the phases gained on reflection at the two faces. Write φ = φ_C + φ_B and κ = k_BZ − k.

Result.
(a) Levels: 2k(E)Nd + φ_C(E) + φ_B(E) = 2πn, n integer.
(b) At fixed E, with n as label, levels cross E at thicknesses spaced by
  p₀ = π/(kd) = k_BZ/k layers.
(c) N is an integer. The same levels also lie on branches that cross E every
  p = π/(κd) = 1/(1 − k/k_BZ) layers.
For k > k_BZ/2 this is the slow period, longer than 2 layers.
(d) The boundary phases shift the crossings but leave p₀ and p unchanged. A slow period p gives k/k_BZ = 1/p or 1 − 1/p. The direction in which the levels move with N selects one of the two.

A branch means a curve E(x) for real x at a fixed integer label. It passes through film levels at integer x = N.

1. Route A: sum over round trips

A1 One round trip
Normalise ψ₊ and ψ₋ afresh at each layer plane, so that N layers of travel multiply an amplitude by exp(ikNd) in either direction. Let r_B be the amplitude ratio ψ₋/ψ₊ at face B, and r_C the ratio ψ₊/ψ₋ at face C:
  r_B = |r_B| exp(iφ_B), r_C = |r_C| exp(iφ_C).
One round trip then multiplies the amplitude by
  ρ = r_C r_B exp(2ikNd) = R exp(iΦ),
  R = |r_C r_B|, Φ = 2kNd + φ.

A2 All round trips
A source at C launches ψ₊ with unit amplitude. For R < 1 the total amplitude of ψ₊ at C is
  A = 1 + ρ + ρ² + … = 1/(1 − ρ).
Since |1 − ρ|² = 1 − 2R cos Φ + R²,
  |A|² = 1 / [(1 − R)² + 4R sin²(Φ/2)].
At fixed R > 0 this is largest where sin(Φ/2) = 0, so Φ = 2πn. These are resonances.

For total reflection at both faces, R = 1. A stationary wave without a source must reproduce itself after one round trip: a = ρa with a ≠ 0. Hence ρ = 1 and Φ = 2πn. This is (a).

A3 Period at fixed energy
Hold E fixed. Then k and φ are constants, and the condition at real thickness x reads
  x_n = (2πn − φ)/(2kd).
Subtract neighbours:
  x_{n+1} − x_n = π/(kd) = p₀.
The phase φ has cancelled. This is (b). Because k < k_BZ, p₀ exceeds one layer.

A4 Sampling by whole layers
For integer N, 2k_BZ·Nd = 2πN, so
  2kNd = 2πN − 2κNd.
Insert this in (a) and set ν = N − n, again an integer:
  2κNd − φ = 2πν.
At real x this relation gives the second family of crossings,
  x_ν = (2πν + φ)/(2κd), x_{ν+1} − x_ν = π/(κd) = p.
With κd = π(1 − k/k_BZ) this is (c).

Both families describe the same films, since exp(2ikNd) = exp(−2iκNd) at integer N. Values for a few k:

k/k_BZ   p₀     p
1/2      2      2
2/3      3/2    3
3/4      4/3    4
5/6      6/5    6
9/10     10/9   10

The slow period is the larger of p₀ and p. It is at least 2 layers, because the smaller of k/k_BZ and 1 − k/k_BZ is at most 1/2.

A5 Direction of motion
Let Φ′ = ∂Φ/∂E = 2xd·dk/dE + dφ/dE. With dk/dE > 0, Φ′ is positive once 2xd·dk/dE exceeds |dφ/dE|. Take x in that range.

Fixed n: Φ stays constant along the branch, so
  dE/dx = −2kd/Φ′ < 0.
Fixed ν: Φ − 2πx stays constant along the branch, so
  dE/dx = (2π − 2kd)/Φ′ = 2κd/Φ′ > 0.

Reading rule for a slow period p > 2:
  levels fall as N grows: k = k_BZ/p;
  levels rise as N grows: k = k_BZ(1 − 1/p).
This is (d).

A6 Why the energy must be held fixed
Compare two neighbouring levels in one film of fixed N instead:
  2Nd[k(E_{n+1}) − k(E_n)] + φ(E_{n+1}) − φ(E_n) = 2π.
Here the phase difference remains unless φ takes the same value at both energies. The cancellation in A3 comes from comparing thicknesses at one energy.

2. Route B: transfer matrix and recurrence

This route uses real solutions of the Schrödinger equation and no reflection amplitudes.

B1 One layer
Inside the film ψ obeys
  −(ħ²/2m)ψ″ + V(z)ψ = Eψ, V real, V(z + d) = V(z).
Collect u = (ψ, ψ′)ᵀ at the layer planes. The equation is linear and of second order, so one layer acts as a real 2×2 matrix: u_{j+1} = M(E)u_j. The Wronskian of two solutions is constant, hence det M = 1.

B2 Boundary conditions
Let E lie in a gap of the Co states that match ψ, and below the vacuum level. On each outer side one solution decays, up to a factor, and it can be chosen real. At fixed E this gives two real vectors that do not depend on N:
  u_0 ∝ c = (c₁, c₂)ᵀ at face C,
  u_N ∝ b = (b₁, b₂)ᵀ at face B.
Use the bracket [b, u] = b₁u₂ − b₂u₁, which vanishes when the two vectors are parallel. Define
  F_N(E) = [b, M^N c].
A film of N layers has a level at E if and only if F_N(E) = 0.

B3 Recurrence in the thickness
The Cayley–Hamilton theorem with det M = 1 gives
  M² = τM − 1, τ = tr M.
Multiply by M^(N−1), apply to c and take the bracket with b:
  F_{N+1} = τF_N − F_{N−1}.
The boundary vectors enter the starting values F_0 and F_1. The rule that advances N contains τ alone.

B4 Solution
The eigenvalues of M are the Bloch factors exp(±ikd), so τ = 2cos kd. Put θ = kd, 0 < θ < π. The recurrence has the real solution
  F_N = A sin(Nθ + δ),
  A sin δ = F_0, A cos δ = (F_1 − F_0 cos θ)/sin θ.
A is not zero. Otherwise both c and Mc would be parallel to b, which would make c a real eigenvector of M with a real eigenvalue, while exp(±iθ) are not real.

Levels: Nθ + δ = nπ, or
  2kNd + 2δ = 2πn.
This has the form of (a) with 2δ in place of φ. At fixed E, θ and δ are constants, so the zeros of A sin(xθ + δ) are spaced by π/θ = π/(kd). This is (b).

B5 The slow period
Let G_N = (−1)^N F_N. It has the same zeros at integer N and obeys
  G_{N+1} = −τG_N − G_{N−1}, −τ = 2cos(π − θ) = 2cos κd.
Its solution is
  G_N = A sin(δ − Nκd).
As a function of real x its zeros are spaced by π/(κd). This is (c).

The boundary data can also be removed without finding a zero. Whenever F_N ≠ 0,
  cos kd = (F_{N+1} + F_{N−1})/(2F_N).
For every choice of b and c the right side has the same value.

B6 The two phases agree
Let v be the eigenvector of M with eigenvalue exp(iθ). Then v* belongs to exp(−iθ). Write c = av + a*v*. The wave ratio at C is r_C = a/a*. At B the vector b is parallel to v + r_B v*, so
  r_B = −[b, v]/[b, v*].
Further,
  F_N = a[b, v]exp(iNθ) + complex conjugate.
Setting F_N = 0 gives r_C r_B exp(2iNθ) = 1. Comparison with B4 gives exp(2iδ) = r_C r_B, so 2δ equals φ_C + φ_B up to a multiple of 2π.

3. What each route assumes

Both routes
– Identical layers with the same d and the same k(E) for every N compared.
– One pair of Bloch waves at the chosen E, spin and in-plane wave vector.
– Boundary data that depend on E but not on N.
– For the reading rule in A5: dk/dE > 0 and Φ′ > 0.

Route A
– Phase coherence over repeated round trips.
– No coupling between the faces except through the two Bloch waves.
– For levels: |r_C| = |r_B| = 1. For resonances: 0 < R < 1, with R fixed while Φ varies.
– The potential need not be one-dimensional, provided that the film transmits through the one pair of waves.

Route B
– A one-dimensional Schrödinger equation with a real potential.
– Decaying solutions on both outer sides, hence levels and not resonances.
– E inside a film band, |τ| < 2.
– No reflection amplitude and no sum over paths.

4. Reading a period: Cu on Co(100)

Exercise data at the Fermi level E_F: slow period p = 6 layers, with levels rising through E_F as N grows. By the rule in A5,
  k(E_F)/k_BZ = 1 − 1/p = 0.833.
The companion period at fixed n is p₀ = 1.20 layers. Had the levels fallen with N, the same p would have given k/k_BZ = 0.167.

Reading error: differentiate 1 − 1/p to obtain δ(k/k_BZ) = δp/p². For a given δp = 0.5 layer this is 0.0139 to first order.

Now put in phases and watch them drop out. As a model for face B, take the image potential −e²/(16πε₀z) below the vacuum level E_V, with z here counted outwards from face B. Let w = E_V − E. The classical turning point is z_t = e²/(16πε₀w), and the round-trip action phase is
  (2/ħ)√(2mw) ∫₀^{z_t} √(z_t/z − 1) dz = (2/ħ)√(2mw)·πz_t/2 = π√(Ry/(4w)),
with Ry the Rydberg energy. The model phase is this less π:
  φ_B = π[√(Ry/(4w)) − 1].
The offset −π is chosen so that a hard wall at z = 0, with phase π, gives w = Ry/(16n²), the hydrogen-like series for this potential with ψ(0) = 0.

At E_F, w is the work function. The compiled Cu(100) value is 4.73 eV (Patra 2017), taken here for the film surface. It gives φ_B = −0.152 π. For face C take two assumed phases, φ_C = 1 rad and φ_C = 2 rad. The crossings x_ν = p[ν + φ/(2π)], in layers, are:

φ_C (rad)   ν = 1        ν = 2        ν = 3
1           6.50         12.50        18.50
2           7.45         13.45        19.45

The second row is shifted by p/(2π) times the change of φ_C, which is 0.95 layers. The spacing in both rows is 6.00 layers. The positions belong to the model phases; the inferred k/k_BZ does not use them.

5. Check on a finite chain

Model: one orbital per layer, hopping −1 between neighbours, site energy 0 except for shifts u at layer 1 and v at layer N. Energies are in units of the hopping strength. The bulk band is E = −2cos θ, θ = kd, and it rises for 0 < θ < π.

Boundary phases: the equation at layer 1 is the bulk equation with a fictitious ψ_0 = −uψ_1. Insert ψ_j = exp(−ijθ) + r_C exp(ijθ):
  r_C = −[1 + u exp(−iθ)]/[1 + u exp(iθ)].
Face B gives the same expression with v. The reference planes are j = 0 and j = N + 1, so the level condition is
  r_C r_B exp[2i(N + 1)θ] = 1.
The extra 2θ is constant at fixed E and leaves the period unchanged.

Choose θ = 5π/6, so that k/k_BZ = 5/6 and E₀ = −2cos θ = √3. Take an assumed u = 0.4. The left boundary condition is met by
  ψ_j ∝ sin jθ + u sin (j − 1)θ.
The right one, ψ_{N+1} = −vψ_N, puts a level at E₀ for N = 10 if v = 0.330.

Diagonalising the chains with these same end shifts gives:
  N = 10, level 9 from below: E = 1.73205
  N = 16, level 14 from below: E = 1.73205
Six added layers return a level to E₀. The level number n has risen by 5, and ν = N − n has risen by 1. So p = 6 and p₀ = 6/5.

One added layer shows the two directions of motion. At N = 11, level 9 (same n) has fallen to 1.488, and level 10 (same ν) has risen to 1.772.

For other end shifts, let D_N = det(E₀ − H_N), with H_N the chain matrix. Expansion along the chain gives D_{N+1} = E₀D_N − D_{N−1}. Since E₀ = 2cos(π/6), six steps advance the phase of the solution by π:
  D_{N+6} = −D_N.
This holds for every u and v. The end shifts decide which thicknesses, if any, have a level at E₀; the bulk wave vector sets the repeat.